# Smoothed differentiation of retarding-field data and its broadening of ion energies: a numerical check

```python
# RESULT UNDER TEST
# A retarding-field analyser collects I(U) = e*A*T * integral_{eU}^{inf} f(E) dE.
# Fitting a line or parabola to 2m+1 samples (step h) and taking minus the slope
# returns, on average, f convolved with a stepped parabolic kernel of variance
#     s^2 = h^2 (3m^2 + 3m - 1)/15,
# with noise delta/(h sqrt(S2)), S2 = m(m+1)(2m+1)/3, relative to total flux.
# Wide windows (half-width a = m h) can also create a false peak between two peaks.
# Symbols: f ion flux per energy, A entrance area, T transmission, U voltage,
# delta noise of one sample divided by the full current.
# Energies are in eV and voltages in V; ions carry one elementary charge.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import correlate1d
from scipy.optimize import curve_fit
from scipy.signal import find_peaks
from scipy.special import erfc

centres = np.array([42.0, 58.0])      # eV
weights = np.array([0.6, 0.4])        # flux fractions
sigma = 1.0                           # eV
step = 0.25                           # V
delta = 0.02                          # noise / full current
total_flux = 1.0e15                   # cm^-2 s^-1
area = 0.5                            # cm^2
transmission = 0.05
full_current = const.e * total_flux * area * transmission   # A
voltage = np.arange(401) * step
separation = centres[1] - centres[0]


def density(energy, width=sigma):
    """Known distribution divided by the total flux, per eV."""
    z = (np.asarray(energy)[..., None] - centres) / width
    return (np.exp(-z**2 / 2) / (width * np.sqrt(2 * np.pi))) @ weights


def survival(energy, width=sigma):
    """Fraction of the flux above the given energy."""
    z = (np.asarray(energy)[..., None] - centres) / width
    return (0.5 * erfc(z / np.sqrt(2))) @ weights


def minus_slope(samples, spacing, m):
    """Minus the least-squares slope; the m samples at each end are invalid."""
    offsets = np.arange(-m, m + 1, dtype=float)
    return -correlate1d(samples, offsets, axis=-1) / (spacing * (offsets @ offsets))


def recover_flux(current, m):
    """Flux per energy in cm^-2 s^-1 eV^-1 from a current record in A."""
    return minus_slope(current, step, m) / (const.e * area * transmission)


def square_sum(m):
    return m * (m + 1) * (2 * m + 1) / 3


def kernel_variance(m, spacing=step):
    return spacing**2 * (3 * m**2 + 3 * m - 1) / 15


def noise_density(m):
    return delta / (step * np.sqrt(square_sum(m)))


clean_current = full_current * survival(voltage)

# Collector current against direct integration of the distribution.
for u in (41.0, 43.0, 57.5):
    integral = quad(lambda x: float(density(x)), u, 75.0,
                    points=[58.0], limit=200)[0]
    assert abs(integral - survival(u)) < 1e-8

# Slope formula against polynomial fits, and kernel against integration over cells.
nodes, node_weights = np.polynomial.legendre.leggauss(12)
for m in (1, 7, 20):
    recovered = minus_slope(survival(voltage), step, m)
    k = 176
    local = np.arange(-m, m + 1) * step
    values = survival(voltage[k - m:k + m + 1])
    for degree in (1, 2):
        fitted_slope = np.polyfit(local, values, degree)[-2]
        assert abs(-fitted_slope - recovered[k]) < 1e-10
    convolution = 0.0
    kernel_area = 0.0
    for j in range(-m, m):
        height = (m * (m + 1) - j * (j + 1)) / (2 * step * square_sum(m))
        assert height >= 0
        points = voltage[k] + step * (j + 0.5 + nodes / 2)
        convolution += height * step / 2 * (node_weights @ density(points))
        kernel_area += height * step
    assert abs(kernel_area - 1) < 1e-12
    assert abs(convolution - recovered[k]) < 1e-10

# Added variance from moments of the recovered curve.
true_variance = sigma**2 + weights[0] * weights[1] * separation**2
for m in (1, 5, 20, 48):
    curve = minus_slope(survival(voltage), step, m)[m:-m]
    energy = voltage[m:-m]
    norm = step * curve.sum()
    mean = step * (energy @ curve) / norm
    variance = step * ((energy - mean)**2 @ curve) / norm
    assert abs(norm - 1) < 1e-8
    assert abs(variance - true_variance - kernel_variance(m)) < 1e-6

# Simulated noisy records and the window with the smallest mean squared error.
rng = np.random.default_rng(2718)
trials = 3000
records = clean_current + full_current * delta * rng.normal(size=(trials, voltage.size))
region = (voltage >= 30.0) & (voltage <= 70.0)
region_length = region.sum() * step
truth = density(voltage[region])
window_list = np.arange(1, 16)
errors = []
for m in window_list:
    estimate = recover_flux(records, int(m))[:, region] / total_flux
    errors.append(np.mean((estimate - truth)**2))
errors = np.array(errors)
best_m = int(window_list[np.argmin(errors)])
fine = np.linspace(30.0, 70.0, 8001)
z_fine = (fine[:, None] - centres) / sigma
second_derivative = ((z_fine**2 - 1) * np.exp(-z_fine**2 / 2)
                     / (sigma**3 * np.sqrt(2 * np.pi))) @ weights
curvature_integral = np.sum(second_derivative**2) * (fine[1] - fine[0])
law_half_width = (112.5 * delta**2 * step * region_length
                  / curvature_integral)**(1 / 7)
assert 1 < best_m < 15
assert abs(law_half_width / step - best_m) <= 1.5

# Mean and noise of the estimator at the best window.
best_estimates = recover_flux(records, best_m)[:, region] / total_flux
expected_mean = minus_slope(survival(voltage), step, best_m)[region]
standard_error = noise_density(best_m) / np.sqrt(trials)
assert np.max(np.abs(best_estimates.mean(axis=0) - expected_mean)) < 5.5 * standard_error
measured_noise = np.sqrt(np.mean(best_estimates.var(axis=0, ddof=1)))
assert abs(measured_noise / noise_density(best_m) - 1) < 0.02


# Width correction from Gaussian fits to noisy recovered curves.
def two_peaks(x, w1, c1, w2, c2, width):
    return (w1 * np.exp(-((x - c1) / width)**2 / 2)
            + w2 * np.exp(-((x - c2) / width)**2 / 2)) / (abs(width) * np.sqrt(2 * np.pi))


fit_widths = []
for curve in best_estimates[:100]:
    parameters, _ = curve_fit(two_peaks, voltage[region], curve,
                              p0=[0.5, 41.5, 0.5, 58.5, 1.3])
    fit_widths.append(abs(parameters[4]))
mean_fit_width = np.mean(fit_widths)
fit_scatter = np.std(fit_widths, ddof=1)
corrected_width = np.sqrt(mean_fit_width**2 - kernel_variance(best_m))
assert mean_fit_width > 1.05 * sigma
assert abs(corrected_width / sigma - 1) < 0.06

# Full width at half maximum of the larger peak, without noise.
width_grid = np.linspace(32.0, 50.0, 9001)


def half_maximum_width(m):
    curve = np.zeros_like(width_grid)
    for j in range(-m, m + 1):
        curve -= j * survival(width_grid + j * step)
    curve /= step * square_sum(m)
    above = width_grid[curve >= curve.max() / 2]
    return above[-1] - above[0], curve.max()


gauss_factor = 2 * np.sqrt(2 * np.log(2))
table = []
for m in sorted({1, best_m, 10, 20}):
    width, height = half_maximum_width(m)
    rule = gauss_factor * np.sqrt(sigma**2 + kernel_variance(m))
    table.append((m, width, rule, height))
    if m <= best_m:
        assert abs(width / rule - 1) < 0.03
    if m == 20:
        assert width > 1.1 * rule
        assert abs(width / (np.sqrt(2) * m * step) - 1) < 0.05


# False third maximum: scan windows for the example and for nearly sharp peaks.
def three_peak_windows(width, spacing, low, high):
    grid = np.arange(int(round(100 / spacing)) + 1) * spacing
    samples = survival(grid, width)
    found = []
    for m in range(int(low / spacing), int(high / spacing) + 1):
        curve = minus_slope(samples, spacing, m)[m:-m]
        peaks, _ = find_peaks(curve, prominence=1e-6)
        if len(peaks) == 3:
            found.append(m)
    return found


false_windows = three_peak_windows(sigma, step, 5.0, 18.0)
sharp_step = 0.05
sharp_windows = three_peak_windows(0.1, sharp_step, 8.0, 17.0)
lower_limit = weights.max() * separation
assert len(false_windows) > 0 and len(sharp_windows) > 0
assert lower_limit < false_windows[0] * step
assert false_windows[-1] * step < separation
assert abs(sharp_windows[0] * sharp_step - lower_limit) < 0.6
assert abs(sharp_windows[-1] * sharp_step - separation) < 0.6

wide_m = false_windows[len(false_windows) // 2]
wide_curve = minus_slope(survival(voltage), step, wide_m)
valid = np.arange(wide_m, voltage.size - wide_m)
peaks = valid[find_peaks(wide_curve[valid], prominence=1e-6)[0]]
dips = [a + int(np.argmin(wide_curve[a:b + 1])) for a, b in zip(peaks[:-1], peaks[1:])]
weighted_mean = weights @ centres
assert abs(voltage[peaks[1]] - weighted_mean) < 1.0
wide_records = recover_flux(records, wide_m) / total_flux
seen = np.mean(wide_records[:, peaks[1]] > wide_records[:, dips].max(axis=1))

# Sizes of neglected effects, in SI units inside this block.
ion_mass = 36 * const.atomic_mass
gap = 0.3e-3
upstream_transmission = 0.1
slow_speed = np.sqrt(2 * const.e * 1.0 / ion_mass)
current_density = const.e * total_flux * 1e4 * upstream_transmission
space_charge = 2 * current_density * gap**2 / (8 * const.epsilon_0 * slow_speed)
hole_radius = 5e-6
field_jump = 2 * (50.0 + 60.0) / gap
radius_fraction = (np.arange(20000) + 0.5) / 20000
sag = field_jump * hole_radius / np.pi * np.sqrt(1 - radius_fraction**2)
sag_mean = np.average(sag, weights=radius_fraction)
sag_spread = np.sqrt(np.average((sag - sag_mean)**2, weights=radius_fraction))
pressure_mtorr = 2.0
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * 300.0)
collision_fraction = 1 - np.exp(-gas_density * 5e-19 * 1e-3)
transverse_energy = const.k * 500.0 / const.e
dwell = 0.01
shot_noise = np.sqrt(const.e / (full_current * dwell))

unit = total_flux / 1e14
flux_unit = "1e14 cm^-2 s^-1 eV^-1"
print(f"Peak energies: {centres[0]:.1f}, {centres[1]:.1f} eV; each sigma {sigma:.2f} eV")
print(f"Flux fractions: {weights[0]:.2f}, {weights[1]:.2f}; total {total_flux:.1e} cm^-2 s^-1")
print(f"Entrance area {area:.2f} cm^2; total transmission {transmission:.3f}")
print(f"Scan 0 to {voltage[-1]:.0f} V; step {step:.2f} V; samples {voltage.size}")
print(f"Full current {full_current*1e6:.3f} uA; noise {delta*full_current*1e9:.1f} nA")
print(f"True larger peak height {density(42.0)*unit:.3f} {flux_unit}")
print(f"True peak full width at half maximum {gauss_factor*sigma:.3f} eV")
print(f"Simulated records {trials}; error range length {region_length:.2f} eV")
print(f"Curvature integral B {curvature_integral:.4f} eV^-5")
print(f"Best half-window from simulation: m = {best_m}, a = {best_m*step:.2f} V")
print(f"Best half-window from seventh-root law: a = {law_half_width:.3f} V")
print(f"Root mean square error at best window {np.sqrt(errors.min())*unit:.3f} {flux_unit}")
print(f"Noise there, simulated {measured_noise*unit:.4f}, formula {noise_density(best_m)*unit:.4f} {flux_unit}")
k_region = int(np.argmin(np.abs(voltage[region] - 42.0)))
print(f"One record at 42 eV: recovered {best_estimates[0,k_region]*unit:.3f} {flux_unit}")
print(f"Expected smoothed value at 42 eV {expected_mean[k_region]*unit:.3f} {flux_unit}")
for m, width, rule, height in table:
    print(f"m={m}: a {m*step:.2f} V, s {np.sqrt(kernel_variance(m)):.3f} eV, noise {noise_density(m)*unit:.4f} {flux_unit}")
    print(f"  half-max width {width:.3f} eV, variance rule {rule:.3f} eV, height {height*unit:.3f} {flux_unit}")
print(f"Mean fitted sigma {mean_fit_width:.3f} eV; scatter per record {fit_scatter:.3f} eV (100 fits)")
print(f"Sigma after subtracting kernel variance {corrected_width:.3f} eV")
print(f"Sharp-peak limits for false peak: a = {lower_limit:.2f} to {separation:.2f} V")
print(f"Nearly sharp peaks (sigma 0.1 eV): a = {sharp_windows[0]*sharp_step:.2f} to {sharp_windows[-1]*sharp_step:.2f} V")
print(f"Example peaks: a = {false_windows[0]*step:.2f} to {false_windows[-1]*step:.2f} V")
print(f"False-peak example: m = {wide_m}, a = {wide_m*step:.2f} V, points {2*wide_m+1}")
for p in peaks:
    print(f"  maximum at {voltage[p]:.2f} eV, height {wide_curve[p]*unit:.4f} {flux_unit}")
for d in dips:
    print(f"  minimum at {voltage[d]:.2f} eV, height {wide_curve[d]*unit:.4f} {flux_unit}")
print(f"Flux-weighted mean energy {weighted_mean:.2f} eV")
print(f"Noise at this window {noise_density(wide_m)*unit:.4f} {flux_unit}")
print(f"Records with centre above both dips {100*seen:.1f} percent")
print(f"Grid gap {gap*1e3:.2f} mm; hole radius {hole_radius*1e6:.1f} um; neighbour bias -60 V")
print(f"Transmission before retarding grid {upstream_transmission:.2f}; ion mass 36 u")
print(f"Space-charge potential, high estimate {space_charge:.3f} V")
print(f"Hole-field sag at 50 V: mean shift {sag_mean:.3f} V, spread {sag_spread:.3f} V")
print(f"Gas {pressure_mtorr:.1f} mTorr, 300 K; cross-section 5e-15 cm^2; path 1 mm")
print(f"Ions colliding inside analyser {100*collision_fraction:.2f} percent")
print(f"Mean transverse ion energy at 500 K {transverse_energy:.3f} eV")
print(f"Shot noise / full current for {dwell*1e3:.0f} ms dwell {shot_noise:.2e}")
print("success")
```

Printed output:

```
Peak energies: 42.0, 58.0 eV; each sigma 1.00 eV
Flux fractions: 0.60, 0.40; total 1.0e+15 cm^-2 s^-1
Entrance area 0.50 cm^2; total transmission 0.050
Scan 0 to 100 V; step 0.25 V; samples 401
Full current 4.005 uA; noise 80.1 nA
True larger peak height 2.394 1e14 cm^-2 s^-1 eV^-1
True peak full width at half maximum 2.355 eV
Simulated records 3000; error range length 40.25 eV
Curvature integral B 0.1100 eV^-5
Best half-window from simulation: m = 5, a = 1.25 V
Best half-window from seventh-root law: a = 1.224 V
Root mean square error at best window 0.113 1e14 cm^-2 s^-1 eV^-1
Noise there, simulated 0.0763, formula 0.0763 1e14 cm^-2 s^-1 eV^-1
One record at 42 eV: recovered 1.947 1e14 cm^-2 s^-1 eV^-1
Expected smoothed value at 42 eV 2.024 1e14 cm^-2 s^-1 eV^-1
m=1: a 0.25 V, s 0.144 eV, noise 0.5657 1e14 cm^-2 s^-1 eV^-1
  half-max width 2.376 eV, variance rule 2.379 eV, height 2.369 1e14 cm^-2 s^-1 eV^-1
m=5: a 1.25 V, s 0.609 eV, noise 0.0763 1e14 cm^-2 s^-1 eV^-1
  half-max width 2.800 eV, variance rule 2.757 eV, height 2.024 1e14 cm^-2 s^-1 eV^-1
m=10: a 2.50 V, s 1.171 eV, noise 0.0288 1e14 cm^-2 s^-1 eV^-1
  half-max width 3.952 eV, variance rule 3.626 eV, height 1.471 1e14 cm^-2 s^-1 eV^-1
m=20: a 5.00 V, s 2.290 eV, noise 0.0106 1e14 cm^-2 s^-1 eV^-1
  half-max width 7.188 eV, variance rule 5.885 eV, height 0.845 1e14 cm^-2 s^-1 eV^-1
Mean fitted sigma 1.183 eV; scatter per record 0.040 eV (100 fits)
Sigma after subtracting kernel variance 1.014 eV
Sharp-peak limits for false peak: a = 9.60 to 16.00 V
Nearly sharp peaks (sigma 0.1 eV): a = 9.90 to 15.55 V
Example peaks: a = 11.25 to 13.25 V
False-peak example: m = 49, a = 12.25 V, points 99
  maximum at 42.00 eV, height 0.3613 1e14 cm^-2 s^-1 eV^-1
  maximum at 48.50 eV, height 0.3590 1e14 cm^-2 s^-1 eV^-1
  maximum at 58.00 eV, height 0.2409 1e14 cm^-2 s^-1 eV^-1
  minimum at 45.50 eV, height 0.3448 1e14 cm^-2 s^-1 eV^-1
  minimum at 55.50 eV, height 0.2346 1e14 cm^-2 s^-1 eV^-1
Flux-weighted mean energy 48.40 eV
Noise at this window 0.0028 1e14 cm^-2 s^-1 eV^-1
Records with centre above both dips 100.0 percent
Grid gap 0.30 mm; hole radius 5.0 um; neighbour bias -60 V
Transmission before retarding grid 0.10; ion mass 36 u
Space-charge potential, high estimate 0.176 V
Hole-field sag at 50 V: mean shift 0.778 V, spread 0.275 V
Gas 2.0 mTorr, 300 K; cross-section 5e-15 cm^2; path 1 mm
Ions colliding inside analyser 3.17 percent
Mean transverse ion energy at 500 K 0.043 eV
Shot noise / full current for 10 ms dwell 2.00e-06
success
```
